# Why the hydrogen 2P levels have a nonzero Lamb shift: a numerical check

```python
# Lamb shift of hydrogen 2P, order alpha^5 m c^2, point nucleus of infinite mass.
# Result under test:  dE = (alpha/pi) alpha^4 m c^2 / n^3 * F,  n = 2, l = 1,
#   F = -(4/3) ln k0 + (-1/6 for j=1/2, +1/12 for j=3/2),
#   ln k0 = (n^3/2) sum_f |<f|r|2P>|^2 D^3 ln(2|D|),  D = E_f - E_2P (hartree),
#   anomalous moment a = F2(0) = alpha/(2 pi), acting as a (V'/r) L.S / m^2.
# Atomic units for spectral sums; m = c = hbar = 1 for Dirac and vertex parts.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh_tridiagonal
from scipy.special import eval_genlaguerre, gammaln

alpha, pi = sc.fine_structure, np.pi
hartree_MHz = sc.physical_constants['hartree-hertz relationship'][0] / 1e6
mc2_MHz = hartree_MHz / alpha**2
MHz_eV = sc.h * 1e6 / sc.e
leg = np.polynomial.legendre.leggauss

# ---- photon mode sum: coefficient of int k dk |p|^2 is 2 alpha/(3 pi)
pv = np.array([0.3 + 0.2j, -1.1, 0.7j])
ang = 0.0
for c, w in zip(*leg(8)):
    s = np.sqrt(1 - c * c)
    for ph in np.arange(12) * 2 * pi / 12:
        for eps in ([c * np.cos(ph), c * np.sin(ph), -s], [-np.sin(ph), np.cos(ph), 0]):
            ang += w * (2 * pi / 12) * abs(np.dot(eps, pv))**2
mode = 4 * pi * alpha / (2 * (2 * pi)**3) * ang / np.vdot(pv, pv).real
assert abs(mode / (2 * alpha / (3 * pi)) - 1) < 1e-12

# ---- closed forms of squared radial dipole integrals from 2P
CS, CD = 2.0**15 / 3, 2.0**19 / 3
R2_1s = CS / 3.0**8
def bound_R2(n, l):   # n >= 3
    b = np.exp(-4 * n * np.arctanh(2 / n)) / n**3
    return CS * b / (1 - 4 / n**2)**6 if l == 0 else CD * b * (1 - 1 / n**2) / (1 - 4 / n**2)**7
def cont_R2(k, l):    # per unit energy
    b = np.exp(-4 * np.arctan(2 * k) / k) / (-np.expm1(-2 * pi / k))
    return CS * b / (1 + 4 * k * k)**6 if l == 0 else CD * b * (1 + k * k) / (1 + 4 * k * k)**7
def u_hyd(n, l, r):
    x = 2 * r / n
    nrm = np.sqrt(np.exp(gammaln(n - l) - gammaln(n + l + 1))) / n
    return nrm * x**(l + 1) * np.exp(-x / 2) * eval_genlaguerre(n - l - 1, 2 * l + 1, x)
def dip2(n, l):
    return quad(lambda r: u_hyd(n, l, r) * r * u_hyd(2, 1, r), 0, 100, epsabs=1e-12, limit=200)[0]**2
assert abs(dip2(1, 0) / R2_1s - 1) < 1e-8
for n in (3, 4, 7):
    for l in (0, 2):
        assert abs(dip2(n, l) / bound_R2(float(n), l) - 1) < 1e-7
xg, wg = leg(140)
rg, wg = 40 * (xg + 1), 40 * wg
for k in (0.4, 1.0):
    for l in (0, 2):
        Fc = np.array([float(mp.re(mp.coulombf(l, -1 / k, k * float(r)))) for r in rg])
        amp = np.sqrt(2 / (pi * k)) * np.sum(wg * Fc * rg * u_hyd(2, 1, rg))
        assert abs(amp**2 / cont_R2(k, l) - 1) < 1e-6

def spectral(f):
    """radial sums of R^2 f(D): 1s, ns (n>=3), nd, continuum s, continuum d"""
    N = 4000
    n = np.arange(3.0, N + 1)
    out = [R2_1s * f(-0.375)]
    for l, C in ((0, CS), (2, CD)):
        tail = C * np.exp(-8) * f(0.125) / (2 * (N + 0.5)**2)
        out.append(np.sum(bound_R2(n, l) * f(0.125 - 0.5 / n**2)) + tail)
    edges = [0, 0.3, 1, 3, 10, 1e2, 1e3, 1e4, 1e5, np.inf]
    for l in (0, 2):
        out.append(sum(quad(lambda k: k * cont_R2(k, l) * f(0.125 + k * k / 2), lo, hi,
                            epsabs=1e-12, epsrel=1e-10, limit=200)[0]
                       for lo, hi in zip(edges[:-1], edges[1:])))
    return np.array(out)
wts = np.array([1, 1, 2, 1, 2]) / 3.0
mom = lambda p: quad(lambda r: u_hyd(2, 1, r)**2 * r**p, 0, 100, epsabs=1e-13)[0]
r2, rm3, rm4 = mom(2), mom(-3), mom(-4)
c0 = spectral(lambda D: 1.0 + 0 * D)
assert abs(c0[0] + c0[1] + c0[3] + dip2(2, 0) - r2) < 1e-7      # closure, s channel
assert abs(c0[2] + c0[4] - r2) < 1e-7                           # closure, d channel
trk = wts @ spectral(lambda D: D)
assert abs(trk - 1.5) < 1e-8
s3 = wts * spectral(lambda D: D**3)
assert abs(s3.sum()) < 1e-9
s4 = wts @ spectral(lambda D: D**4)
assert abs(s4 / rm4 - 1) < 1e-6
K = 1e6    # next term is relative order K^(-1/2)
tailK = wts @ spectral(lambda D: K * D**3 * np.log1p(D / K))
assert abs(tailK / rm4 - 1) < 5e-3
parts = 4 * wts * spectral(lambda D: D**3 * np.log(2 * np.abs(D)))
lnk0 = parts.sum()
other_unit = 4 * wts @ spectral(lambda D: D**3 * np.log(50 * np.abs(D)))
assert abs(other_unit - lnk0) < 1e-7
W = -s3[0]
k_down, k_up = 0.75, np.exp(parts[1:].sum() / (4 * s3[1:].sum()))
assert k_up < k_down and lnk0 < 0

# ---- independent road: diagonalize H in the basis r exp(-r/2) L_n^(2)(r)
def lag(a, N, x):
    L = np.zeros((N, x.size))
    L[0] = np.exp(-x / 2)
    L[1] = (1 + a - x) * L[0]
    for i in range(1, N - 1):
        L[i + 1] = ((2 * i + 1 + a - x) * L[i] - (i + a) * L[i - 1]) / (i + 1)
    return L
def pseudo(N, l, phi):
    M = N + 5
    x = eigvalsh_tridiagonal(2.0 * np.arange(M) + 1, np.arange(1.0, M))
    w = 1 / np.sum(lag(0, M, x)**2, axis=0)
    n = np.arange(N)
    g = lag(2, N, x) / np.sqrt((n + 1.0) * (n + 2.0))[:, None]
    d = (1 + n[:, None] - x / 2) * g
    d[1:] -= np.sqrt(n[1:] * (n[1:] + 2.0))[:, None] * g[:-1]
    assert np.abs((g * w * x * x) @ g.T - np.eye(N)).max() < 1e-8
    H = 0.5 * (d * w) @ d.T + (g * w * (0.5 * l * (l + 1) - x)) @ g.T
    b = (g * w * x) @ phi(x)
    assert np.abs(b[3:]).max() < 1e-9    # phi lies in the first three functions
    b[3:] = 0
    E, U = eigh(H)
    return E + 0.125, (U.T @ b)**2
def basis_sums(N):
    z = t = 0.0
    for l, wl in ((0, 1 / 3), (2, 2 / 3)):
        D, c2 = pseudo(N, l, lambda x: x**3 * np.exp(-x / 2) / np.sqrt(24))
        z += wl * np.sum(c2 * D**3)
        t += 4 * wl * np.sum(c2 * D**3 * np.log(2 * np.abs(D) + 1e-300))
    return z, t
_, ln75 = basis_sums(75)
z300, ln300 = basis_sums(300)
assert abs(z300) < 1e-7
assert abs(ln300 - lnk0) < 5e-6     # basis error falls as a power of N (high-energy tail)
assert abs(ln300 - lnk0) < 0.1 * abs(ln75 - lnk0)
D, c2 = pseudo(80, 1, lambda x: x * x * (1 - x / 2) * np.exp(-x / 2) / np.sqrt(2))
rule2S = np.sum(c2 * D**3)
psi0sq = (u_hyd(2, 0, 1e-8) / 1e-8)**2 / (4 * pi)
assert abs(rule2S - 2 * pi * psi0sq) < 1e-6

# ---- F2(0) from the one-loop vertex with explicit gamma matrices
I2, Z2, I4 = np.eye(2), np.zeros((2, 2)), np.eye(4)
sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]], complex)]
G = [np.block([[I2, Z2], [Z2, -I2]]).astype(complex)] + [np.block([[Z2, s], [-s, Z2]]) for s in sig]
eta = np.array([1., -1, -1, -1])
slash = lambda v: sum(eta[i] * v[i] * G[i] for i in range(4))
onshell = lambda v: np.array([np.sqrt(1 + v @ v), *v])
def i_sigma_q(mu, q):
    return sum(1j * 0.5j * (G[mu] @ G[nu] - G[nu] @ G[mu]) * eta[nu] * q[nu] for nu in range(4))
for mu in range(4):
    t = sum(eta[x] * eta[y] * G[x] @ G[y] @ G[mu] @ G[y] @ G[x] for x in range(4) for y in range(4))
    assert np.allclose(t, 4 * G[mu])
p3 = np.array([0.3, 0.1, 0.2])
p, pp = onshell(p3), onshell(p3 + np.array([0.004, -0.008, 0.005]))
q = pp - p
q2 = eta @ (q * q)
sand = lambda Ms: np.concatenate([((slash(pp) + I4) @ M @ (slash(p) + I4)).ravel() for M in Ms])
A = np.array([sand(G), sand([i_sigma_q(m, q) / 2 for m in range(4)]), sand([q[m] * I4 for m in range(4)])]).T
IE = quad(lambda l: 2 * pi**2 * l**3 / (l * l + 1)**3, 0, np.inf)[0] / (2 * pi)**4
assert abs(IE * 32 * pi**2 - 1) < 1e-8
xs, ws = leg(6)
xs, ws = (xs + 1) / 2, ws / 2
F2 = 0.0
for z, wz in zip(xs, ws):
    for t, wt in zip(xs, ws):
        x, y = (1 - z) * (1 - t), (1 - z) * t
        k1 = z * p - y * q
        N0 = sand([sum(eta[nu] * G[nu] @ (slash(k1 + q) + I4) @ G[m] @ (slash(k1) + I4) @ G[nu]
                       for nu in range(4)) for m in range(4)])
        co = np.linalg.lstsq(A, N0, rcond=None)[0]
        assert np.abs(A @ co - N0).max() < 1e-10
        assert abs(co[1] + 4 * z * (1 - z)) < 1e-8
        F2 += wz * wt * (1 - z) * (-2 * 4 * pi * alpha * IE) * co[1].real / ((1 - z)**2 - x * y * q2)
a_e = alpha / (2 * pi)
assert abs(F2 / a_e - 1) < 1e-4     # q^2 is about -1e-4, not zero

# ---- plane-wave reduction of the Pauli term: -q^2/4 + i sigma.(q x p)/2
sd = lambda v: sum(v[i] * sig[i] for i in range(3))
def spinor(v):
    E = np.sqrt(1 + v @ v)
    return np.sqrt((E + 1) / (2 * E)) * np.vstack([I2, sd(v) / (E + 1)])
pa, qa = 1e-3 * np.array([1., 2, -1]), 1e-3 * np.array([0.5, -1, 2])
q4 = onshell(pa + qa) - onshell(pa)
assert np.allclose(G[0] @ i_sigma_q(0, q4), sum(qa[i] * G[i + 1] for i in range(3)), atol=1e-15)
Mx = spinor(pa + qa).conj().T @ G[0] @ i_sigma_q(0, q4) @ spinor(pa) / 2
Mn = -qa @ qa / 4 * I2 + 0.5j * sd(np.cross(qa, pa))
assert np.abs(Mx - Mn).max() < 1e-4 * np.abs(Mn).max()
Lm = [np.array([[-1j * (i - j) * (j - k) * (k - i) / 2 for k in range(3)] for j in range(3)]) for i in range(3)]
LS = np.linalg.eigvalsh(sum(np.kron(Lm[i], sig[i] / 2) for i in range(3)))
assert np.allclose(LS, [-1, -1, 0.5, 0.5, 0.5, 0.5])

# ---- exact Dirac-Coulomb states G,F = r^gam exp(-lam r) * polynomial
mp.mp.dps = 40
def dirac(kap, nr, Z):
    za = mp.mpf(alpha) * Z
    gam = mp.sqrt(kap**2 - za**2)
    E = 1 / mp.sqrt(1 + (za / (nr + gam))**2)
    lam = mp.sqrt(1 - E * E)
    g, f = [za], [gam + kap]
    for j in range(1, nr + 1):
        s = mp.lu_solve(mp.matrix([[gam + j + kap, -za], [za, gam + j - kap]]),
                        mp.matrix([lam * g[-1] + (E + 1) * f[-1], lam * f[-1] - (E - 1) * g[-1]]))
        g.append(s[0]); f.append(s[1])
    assert abs(lam * g[-1] + (E + 1) * f[-1]) < 1e-25 * abs(lam * g[-1])   # series terminates
    def I(u, v, pw, mu=0):
        return sum(u[i] * v[j] * mp.gamma(2 * gam + i + j + pw + 1) / (2 * lam + mu)**(2 * gam + i + j + pw + 1)
                   for i in range(nr + 1) for j in range(nr + 1))
    nrm = I(g, g, 0) + I(f, f, 0)
    pauli = -za * I(g, f, -2) / nrm                      # per unit a
    yuk = (I(g, g, -1, 2) + I(f, f, -1, 2)) / nrm        # <exp(-2mr)/r>
    return E, pauli, yuk
states = {'2P1/2': (1, 1, -1 / 6), '2P3/2': (-2, 0, 1 / 12)}
pref = alpha**3 / (8 * pi) * hartree_MHz
bethe = -4 / 3 * lnk0 * pref
res = {}
for name, (kap, nr, Fa) in states.items():
    dev, rat = [], []
    for Z in (1, 2):
        _, pa_, yk = dirac(kap, nr, Z)
        dev.append(float(a_e * pa_ * mc2_MHz / (Fa * pref * Z**4) - 1))
        rat.append(float(yk / dirac(-1, 1, Z)[2]))
    assert abs(dev[0]) < 1e-3 and abs(dev[1] / dev[0] - 4) < 0.04
    assert rat[0] < alpha**2 and abs(rat[1] / rat[0] - 4) < 0.2
    anom_dirac = float(dirac(kap, nr, 1)[1]) * F2 * mc2_MHz
    indep = -mode * alpha**2 * (ln300 / 4) * hartree_MHz + anom_dirac
    total = bethe + Fa * pref
    assert abs(indep - total) < 0.02     # relative alpha^2 terms of the Dirac road
    res[name] = (Fa, Fa * pref, total, indep, dev[0], rat[0])
assert abs(a_e * alpha**2 * rm3 * LS[0] * hartree_MHz / res['2P1/2'][1] - 1) < 1e-9
assert abs(a_e * alpha**2 * rm3 * LS[-1] * hartree_MHz / res['2P3/2'][1] - 1) < 1e-9
fs = float(dirac(-2, 0, 1)[0] - dirac(1, 1, 1)[0]) * mc2_MHz
dfs = res['2P3/2'][2] - res['2P1/2'][2]
assert abs(dfs / (2 * a_e * fs) - 1) < 1e-3
centroid = (2 * res['2P1/2'][3] + 4 * res['2P3/2'][3]) / 6
assert abs(centroid - bethe) < 0.02
width = 2 * pi * mode * alpha**2 * W * hartree_MHz

print(f"1/alpha = {1/alpha:.6f}")
print(f"hartree/h = {hartree_MHz:.6e} MHz")
print(f"prefactor alpha^5 m c^2/(8 pi h) = {pref:.4f} MHz")
print(f"a = alpha/2pi = {a_e:.7e}; from vertex algebra = {F2:.7e}")
print(f"<r^2> = {r2:.6f}, <r^-3> = {rm3:.7f}, <r^-4> = {rm4:.7f} a.u.")
print(f"R^2(2p-1s) = {R2_1s:.6f}, R^2(2p-2s) = {dip2(2, 0):.6f} bohr^2")
print(f"R^2(2p-3s) = {bound_R2(3., 0):.6f}, R^2(2p-3d) = {bound_R2(3., 2):.6f} bohr^2")
print(f"sum |r|^2 D (2P) = {trk:.8f} a.u.")
print(f"sum |r|^2 D^3: 2P = {s3.sum():.1e}, 2S = {rule2S:.8f} a.u.")
print(f"sum |r|^2 D^4 (2P) = {s4:.7f} a.u.")
print(f"K*(cutoff remainder) at K = {K:.0e} hartree: {tailK:.6f} a.u.")
for lab, x, y in zip(('1s', 'ns n>=3', 'nd n>=3', 'cont s', 'cont d'), s3, parts):
    print(f"{lab}: weight |r|^2 D^3 = {x:+.7f} a.u., part of ln k0 = {y:+.7f}")
print(f"W = {W:.7f} a.u.; k_down = {k_down:.4f} Ry; k_up = {k_up:.5f} Ry")
print(f"ln(k_up/k_down) = {np.log(k_up/k_down):.6f}")
print(f"ln k0(2P), spectrum = {lnk0:.8f}")
print(f"ln k0(2P), basis N=75: {ln75:.8f}, N=300: {ln300:.8f}")
print(f"Bethe term: F = {-4/3*lnk0:.6f}, shift = {bethe:+.4f} MHz")
for name, (Fa, an, tot, ind, dv, rt) in res.items():
    print(f"{name} anomalous: F = {Fa:+.6f}, shift = {an:+.4f} MHz")
    print(f"{name} total: F = {tot/pref:+.6f}, shift = {tot:+.4f} MHz = {tot*MHz_eV:+.4e} eV")
    print(f"{name} total by basis + Dirac states = {ind:+.4f} MHz")
    print(f"{name} Dirac/nonrel. Pauli term - 1 = {dv:.3e} = {dv/alpha**2:.3f} alpha^2")
    print(f"{name} Yukawa(range 1/2m) ratio to 2S = {rt:.3e} = {rt/alpha**2:.3f} alpha^2")
print(f"centroid shift (basis + Dirac road) = {centroid:+.4f} MHz")
print(f"Dirac fine structure = {fs:.2f} MHz; radiative increase = {dfs:.4f} MHz")
print(f"2a x Dirac fine structure = {2*a_e*fs:.4f} MHz")
print(f"2P width Gamma/h = {width:.2f} MHz; lifetime = {1e3/(2*pi*width):.4f} ns")
an12 = abs(res['2P1/2'][1])
print(f"omitted size, nuclear mass in the radiative shift only, (m/M) x prefactor = {sc.m_e/sc.m_p*pref:.3f} MHz")
print(f"omitted size, (alpha/pi) x anomalous(2P1/2) = {alpha/pi*an12:.3f} MHz")
print(f"omitted size, alpha^2 ln(alpha^-2) x prefactor = {alpha**2*np.log(alpha**-2)*pref:.3f} MHz")
print("every check passed")
```

Printed output:

```
1/alpha = 137.035999
hartree/h = 6.579684e+09 MHz
prefactor alpha^5 m c^2/(8 pi h) = 101.7328 MHz
a = alpha/2pi = 1.1614097e-03; from vertex algebra = 1.1613898e-03
<r^2> = 30.000000, <r^-3> = 0.0416667, <r^-4> = 0.0416667 a.u.
R^2(2p-1s) = 1.664787, R^2(2p-2s) = 27.000000 bohr^2
R^2(2p-3s) = 0.880603, R^2(2p-3d) = 22.543424 bohr^2
sum |r|^2 D (2P) = 1.50000000 a.u.
sum |r|^2 D^3: 2P = -3.4e-16, 2S = 0.25000000 a.u.
sum |r|^2 D^4 (2P) = 0.0416667 a.u.
K*(cutoff remainder) at K = 1e+06 hartree: 0.041608 a.u.
1s: weight |r|^2 D^3 = -0.0292638 a.u., part of ln k0 = +0.0336747
ns n>=3: weight |r|^2 D^3 = +0.0001985 a.u., part of ln k0 = -0.0014027
nd n>=3: weight |r|^2 D^3 = +0.0087194 a.u., part of ln k0 = -0.0629179
cont s: weight |r|^2 D^3 = +0.0012876 a.u., part of ln k0 = +0.0019988
cont d: weight |r|^2 D^3 = +0.0190584 a.u., part of ln k0 = -0.0013696
W = 0.0292638 a.u.; k_down = 0.7500 Ry; k_up = 0.58036 Ry
ln(k_up/k_down) = -0.256432
ln k0(2P), spectrum = -0.03001671
ln k0(2P), basis N=75: -0.03001758, N=300: -0.03001672
Bethe term: F = 0.040022, shift = +4.0716 MHz
2P1/2 anomalous: F = -0.166667, shift = -16.9555 MHz
2P1/2 total: F = -0.126644, shift = -12.8839 MHz = -5.3284e-08 eV
2P1/2 total by basis + Dirac states = -12.8854 MHz
2P1/2 Dirac/nonrel. Pauli term - 1 = 1.043e-04 = 1.958 alpha^2
2P1/2 Yukawa(range 1/2m) ratio to 2S = 1.674e-05 = 0.314 alpha^2
2P3/2 anomalous: F = +0.083333, shift = +8.4777 MHz
2P3/2 total: F = +0.123356, shift = +12.5493 MHz = +5.1900e-08 eV
2P3/2 total by basis + Dirac states = +12.5493 MHz
2P3/2 Dirac/nonrel. Pauli term - 1 = 1.553e-05 = 0.292 alpha^2
2P3/2 Yukawa(range 1/2m) ratio to 2S = 6.655e-06 = 0.125 alpha^2
centroid shift (basis + Dirac road) = +4.0711 MHz
Dirac fine structure = 10949.65 MHz; radiative increase = 25.4332 MHz
2a x Dirac fine structure = 25.4341 MHz
2P width Gamma/h = 99.76 MHz; lifetime = 1.5953 ns
omitted size, nuclear mass in the radiative shift only, (m/M) x prefactor = 0.055 MHz
omitted size, (alpha/pi) x anomalous(2P1/2) = 0.039 MHz
omitted size, alpha^2 ln(alpha^-2) x prefactor = 0.053 MHz
every check passed
```
